# Bounding the stiffness of a bonded indium layer

## Problem

A long indium strip is bonded between two rigid plates. It fills $|x|\le a$, $|y|\le h$ and is held in plane strain, $\varepsilon_{zz}=0$. The plates approach each other by $2\delta$, and the sides $x=\pm a$ are free of traction.

- width $2a$ = 500 µm
- thickness $2h$ = 50 µm
- approach $2\delta$ = 5 nm
- Young's modulus $E$ = 12 GPa and Poisson ratio $\nu$ = 0.45, both assumed for a model layer

The layer is homogeneous, isotropic and linear elastic, strains are small, and there is no body force or initial stress. The exact solution $u,\sigma$ is taken to have finite energy.

Find lower and upper bounds on the compressive force $F$ per unit length along $z$. Then construct an approximate stress field with a guaranteed error bound.

## Conventions

Tension is positive. Energies and forces are per unit length along $z$. The nominal strain is $e=\delta/h$ = 1.00 × 10⁻⁴. The elastic constants are

$$\mu=\frac{E}{2(1+\nu)},\quad \Lambda=\frac{2\mu\nu}{1-2\nu},\quad M=\Lambda+2\mu .$$

$C$ is the plane-strain stiffness: $(C\varepsilon)_{xx}=M\varepsilon_{xx}+\Lambda\varepsilon_{yy}$, likewise for $yy$, and $(C\varepsilon)_{xy}=2\mu\varepsilon_{xy}$. Its inverse gives the compliance norm of an in-plane stress $t$:

$$\|t\|^2=\int\frac{(1-\nu)(t_{xx}^2+t_{yy}^2)-2\nu t_{xx}t_{yy}+2t_{xy}^2}{2\mu}\,dx\,dy .$$

## Step 1: the two-sided bound

An admissible displacement $v$ equals the prescribed displacement $\bar u$ on the plates: $\bar u_x=0$, $\bar u_y=\mp\delta$ at $y=\pm h$. An admissible stress $s$ satisfies $\operatorname{div}s=0$ and has zero traction on the sides. Define

$$\Pi(v)=\tfrac12\|C\varepsilon(v)\|^2,\qquad \Pi_c(s)=\tfrac12\|s\|^2-\int_{\text{plates}}\bar u\cdot s\,n\,dl .$$

By the divergence theorem, the plate integral equals $\int s:\varepsilon(v)\,dx\,dy$. Completing the square gives

$$\Pi(v)+\Pi_c(s)=\tfrac12\|s-C\varepsilon(v)\|^2. \tag{1}$$

Equation (1) holds for every admissible pair, so three choices can be made:

- $v=u$, $s=\sigma$: $\Pi(u)=-\Pi_c(\sigma)$.
- $v=u$: $\Pi(u)+\Pi_c(s)=\tfrac12\|s-\sigma\|^2\ge0$.
- $s=\sigma$: $\Pi(v)+\Pi_c(\sigma)=\tfrac12\|\sigma-C\varepsilon(v)\|^2\ge0$.

Hence

$$-\Pi_c(s)\le-\Pi_c(\sigma)=\Pi(u)\le\Pi(v).$$

Adding the last two equalities and using (1) gives the Prager–Synge identity

$$\|s-\sigma\|^2+\|\sigma-C\varepsilon(v)\|^2=\|s-C\varepsilon(v)\|^2. \tag{2}$$

The exact energy is half the work integral of the final plate forces, $\Pi(u)=F\delta$. With an apparent modulus $E_a$ defined by $F=2a\,e\,E_a$, this is $\Pi(u)=2ahe^2E_a$. Writing $\Pi(v)=2ahe^2E_+$ and $-\Pi_c(s)=2ahe^2E_-$ gives

$$E_-\le E_a\le E_+ .$$

## Step 2: upper bound from a displacement

Take $v_y=-ey$ and $v_x=G(x)(1-y^2/h^2)$, which meets the plate conditions. Integration over $y$ gives

$$\Pi(v)=h\int_{-a}^{a}\left[Me^2-\tfrac43\Lambda eG'+\tfrac8{15}MG'^2+\tfrac43\frac{\mu G^2}{h^2}\right]dx .$$

Stationarity requires $G''=k^2G$ with $k^2=5\mu/(2Mh^2)$, and $G'(\pm a)=5\Lambda e/(4M)$. Thus

$$G=\frac{5\Lambda e}{4Mk}\frac{\sinh kx}{\cosh ka},\qquad
E_+=M-\frac{5\Lambda^2}{6M}\frac{\tanh ka}{ka}.$$

The quadratic terms in $G$ have positive coefficients, so this is the minimum within the family.

The numbers are $\mu$ = 4.14 GPa, $\Lambda$ = 37.2 GPa, $M$ = 45.5 GPa and $ka$ = 4.77. They give

$E_+$ = 40.19 GPa.

## Step 3: lower bound from a stress

Let $\xi=x/a$ and $\varphi=(1-\xi^8)^2$. A prime on $\varphi$ means $d/dx$. Take

$$s_{xx}=-q\varphi,\quad s_{xy}=qy\varphi',\quad s_{yy}=-p(x)-q\left(\frac{y^2}{2}-\frac{h^2}{6}\right)\varphi'' .$$

Both balance equations hold. Since $\varphi=\varphi'=0$ at $x=\pm a$, the sides carry no traction. The plate integral is $2\delta\int p\,dx$, because $\int\varphi''dx=0$.

Minimising $\Pi_c$ over $p$ at each $x$ gives

$$p=\frac{2\mu e+\nu q\varphi}{1-\nu}.$$

With $\langle\cdot\rangle=\int_0^1\cdot\,d\xi$, insertion yields

$$E_-=\frac{2\mu}{1-\nu}+\frac{2\nu q\langle\varphi\rangle}{(1-\nu)e}-\frac{q^2D}{2\mu e^2},$$

$$D=\frac{1-2\nu}{1-\nu}\langle\varphi^2\rangle+\frac23\frac{h^2}{a^2}\langle\varphi_\xi^2\rangle+\frac{1-\nu}{45}\frac{h^4}{a^4}\langle\varphi_{\xi\xi}^2\rangle .$$

The largest value over $q$ is reached at

$$q=\frac{2\mu e\nu\langle\varphi\rangle}{(1-\nu)D},\qquad
E_-=\frac{2\mu}{1-\nu}+\frac{2\mu\nu^2\langle\varphi\rangle^2}{(1-\nu)^2D}.$$

The averages are

- $\langle\varphi\rangle$ = 0.8366
- $\langle\varphi^2\rangle$ = 0.7788
- $\langle\varphi_\xi^2\rangle$ = 3.064
- $\langle\varphi_{\xi\xi}^2\rangle$ = 391.1

They give $D$ = 0.1625, $q$ = 3.49 MPa and

$E_-$ = 38.91 GPa.

## Step 4: force and stress error

The apparent modulus of the model layer lies between 38.91 and 40.19 GPa. Multiplication by $e$ puts the mean pressure $F/(2a)$ between 3.891 and 4.019 MPa. Multiplication by $2a$ then gives

**1945 N/m ≤ $F$ ≤ 2010 N/m**,

with endpoints rounded to the figures shown.

Setting $q=0$ and $G=0$ in the same formulas gives the wider interval from $2\mu/(1-\nu)$ = 15.0 GPa to $M$ = 45.5 GPa. The trial fields with lateral stress and lateral displacement therefore tighten both ends.

For the stress field, equation (1) gives

$$\|s-C\varepsilon(v)\|^2=4ahe^2(E_+-E_-),$$

which is 3.21 × 10⁻⁷ J/m. By (2), neither $\|s-\sigma\|^2$ nor $\|\sigma-C\varepsilon(v)\|^2$ exceeds this value.

The midpoint $m=\tfrac12[s+C\varepsilon(v)]$ has a smaller guaranteed error. Identity (2) makes $\sigma-s$ and $\sigma-C\varepsilon(v)$ orthogonal in the compliance inner product, so

$$\|\sigma-m\|=\tfrac12\|s-C\varepsilon(v)\| .$$

This places $\sigma$ on a hypersphere centred at $m$. Since $\|\sigma\|^2=2\Pi(u)\ge4ahe^2E_-$,

$$\frac{\|\sigma-m\|}{\|\sigma\|}\le\frac12\sqrt{\frac{E_+-E_-}{E_-}} .$$

The right side is **9.08 %**. It bounds the error of the whole field in the energy norm; it is not a bound on the stress at a point.